\section*{ac Stark shift and the skewed two-photon line of hydrogen}

\subsection*{Premises and dimensionless groups}

Hydrogen absorbs two photons on $1s\to Nd$ ($m=0$), and a third photon ionises it. The field is $E_0\cos\omega t$, linearly polarised, with intensity $I=\epsilon_0cE_0^2/2$. The model is nonrelativistic with a fixed nucleus. The pulse is flat in time, and the sample is short compared with the Rayleigh length. Excitation does not deplete $1s$.

Shift $s$, detuning $\delta$ and rms width $\sigma$ are energies divided by $h$; $\delta$ refers to the sum of the two photon energies. To second order in the field a level moves by $-\alpha(\omega)E_0^2/4$.

From $e$, $m$, $\omega$ and $E_0$ one can form the energy $e^2E_0^2/(m\omega^2)$. The mean quiver energy of a free electron, with velocity amplitude $eE_0/(m\omega)$, fixes the factor:
\begin{equation}
U_p=\frac{e^2E_0^2}{4m\omega^2},\qquad hs=U_p(1+\rho),\qquad \rho=\frac{m\omega^2\alpha_{1s}}{e^2}.
\end{equation}
Here the Rydberg level rises by $U_p$ and $1s$ falls by $\rho U_p$. The line shape then depends on $\delta/\sigma$, on $u=s_{\max}/\sigma$ and on an ionisation parameter $b$, where $s_{\max}$ belongs to the peak intensity $I_0$.

\subsection*{Frequency}

Let $w=\hbar\omega/E_h$, and use atomic units. For the upper level, expand $\alpha=\sum_k f_k/(\omega_k^2-\omega^2)$ at large $w$ and fixed $N$. The sum rules $\sum f_k=1$ and $\sum f_k\omega_k^2=\langle\partial_z^2V\rangle$, with $V=-1/r$, give
\begin{equation}
\alpha_{Nd}=-\frac1{w^2}\left[1-\frac{4}{105N^3w^2}+\dots\right],
\end{equation}
because $\langle1-3\cos^2\theta\rangle=-4/7$ and $\langle r^{-3}\rangle=1/(15N^3)$. The leading term is a premise of everything below.

For $1s$, the intermediate $p$ states are summed with the functions $S_j=r^2e^{-\kappa r}L_j^{(3)}(2\kappa r)$. They are orthogonal with weight $1/r$ and obey
\begin{equation}
\left(-\tfrac12\partial_r^2+\tfrac1{r^2}-\tfrac1r+\tfrac{\kappa^2}2\right)S_j=\frac{(j+2)\kappa-1}{r}\,S_j .
\end{equation}
Projecting $r\cdot2re^{-r}$ on them gives $\alpha_{1s}=A(\sqrt{1-2w})+A(\sqrt{1+2w})$ for $0<w<3/8$, with
\begin{equation}
A(\kappa)=\frac{256\kappa^4}{3}\sum_{j\ge0}\frac{(j+1)(j+2)(j+3)\left[2(1-\kappa)^j-j\kappa(1-\kappa)^{j-1}\right]^2}{(1+\kappa)^{2j+10}\,[(j+2)\kappa-1]} .
\end{equation}
To order $w^2$ in $\alpha_{1s}$ the terms $j\le2$ suffice. Near $w=3/8$, the $1s$--$2p$ resonance, the $j=0$ denominator vanishes. Hence
\begin{equation}
\rho\simeq\tfrac92w^2+\tfrac{319}{12}w^4\ \ (w\to0),\qquad
\rho\simeq\frac{2^9/3^8}{3/8-w}\ \ (w\to3/8).
\end{equation}
The two level shifts are equal in size, $\rho=1$, at $w=0.303$. Two-photon resonance sets $w=(1-N^{-2})/4$, so at large $N$ and fixed intensity $U_p$ exceeds its series-limit value by the factor $1+2/N^2$.

\subsection*{Order of the signal}

Across $I=I_0e^{-2r^2/w_0^2}$ the area element is proportional to $dI/I$. A signal proportional to $I^k$ therefore weights the shifts as
\begin{equation}
p(s)=\frac{k\,s^{k-1}}{s_{\max}^k},\quad 0<s<s_{\max};\qquad
\langle s\rangle=\frac{k\,s_{\max}}{k+1},\quad
\mathrm{var}\,s=\frac{k\,s_{\max}^2}{(k+1)^2(k+2)} .
\end{equation}
For $k=1$ the distribution is flat. For large $k$ the mean tends to $s_{\max}(1-1/k)$ and the rms width to $s_{\max}/k$.

The exponent $k$ depends on the ionisation step. Let its rate be proportional to $I$, let $b$ be this rate at $I_0$ times the pulse length, and neglect other decay of the Rydberg level. Averaging over the moment of excitation, with $y=I/I_0$, gives
\begin{equation}
\frac{\langle s\rangle}{s_{\max}}=\frac{\int_0^1y^2f(by)\,dy}{\int_0^1y\,f(by)\,dy},\qquad f(x)=1-\frac{1-e^{-x}}{x}.
\end{equation}
Since $f\simeq x/2-x^2/6$ at small $x$ and $f\simeq1-1/x$ at large $x$,
\begin{equation}
\frac{\langle s\rangle}{s_{\max}}\simeq\tfrac34\left(1-\tfrac{b}{60}\right)\ (b\ll1),\qquad
\frac{\langle s\rangle}{s_{\max}}\simeq\tfrac23\left(1+\tfrac1{2b}\right)\ (b\gg1).
\end{equation}
Thus $k$ passes from 3 to 2. The mean is halfway between its limits at $b=5.23$.

\subsection*{Shift against width}

Let the intensity-independent broadening be Gaussian with rms width $\sigma$. The line is its convolution with $p(s)$: the mean shift is unchanged and the variances add.

\textbf{Small $u$.} Expanding in the central moments of $p$, the third one moves the maximum to
\begin{equation}
\delta_{\rm pk}\simeq\frac{k\,s_{\max}}{k+1}+\frac{k(k-1)}{(k+1)^3(k+2)(k+3)}\,\frac{s_{\max}^3}{\sigma^2}.
\end{equation}

\textbf{Large $u$, $k\ge2$.} The maximum lies where the loss at the sharp edge balances the slope of $p$. With $g$ the normalised Gaussian, $g(\delta-s_{\max})\simeq(k-1)/s_{\max}$, so
\begin{equation}
\delta_{\rm pk}\simeq s_{\max}-\sigma\sqrt{2\ln\frac{u}{\sqrt{2\pi}\,(k-1)}} .
\end{equation}

\textbf{Crossover.} The two variances are equal at $u_c=(k+1)\sqrt{(k+2)/k}$, which is 5.16 for $k=3$.

For $k=3$ and $x=\delta/\sigma$, the line normalised to unit area in $x$ is $3F/u^3$ with
\begin{equation}
F=\frac{x^2+1}{2}\left[\mathrm{erf}\frac{u-x}{\sqrt2}+\mathrm{erf}\frac{x}{\sqrt2}\right]+\frac{xe^{-x^2/2}-(x+u)e^{-(u-x)^2/2}}{\sqrt{2\pi}} .
\end{equation}

\subsection*{Numbers for $1s\to Nd$}

Take $N=30$, the limit $b\to0$ (so $k=3$) and an assumed $\sigma=1$ GHz. The unshifted resonance has $\hbar\omega=6.80$ eV. The series gives $\alpha_{1s}=7.32$ atomic units and $\rho=0.457$, so the ground state contributes a fraction 0.314 of the line shift. The maxima below are the roots of $\partial F/\partial x=0$.

\begin{center}
\begin{tabular}{cccc}
$I_0$ (W/$\mu$m$^2$) & $s_{\max}$ (GHz) & mean shift (GHz) & maximum (GHz)\\
\hline
10 & 1.09 & 0.821 & 0.825\\
100 & 10.9 & 8.21 & 9.52\\
1000 & 109 & 82.1 & 107
\end{tabular}
\end{center}

The crossover $u=u_c$ falls at $I_0=47.2$ W/$\mu$m$^2$, between the first two rows. In the last row $s_{\max}$ is still smaller than the distance to the next Rydberg level, 232 GHz. To extrapolate to zero intensity, plot the mean: it is linear in $I_0$ at fixed $k$, whereas the maximum moves from $3s_{\max}/4$ towards $s_{\max}$ as $u$ grows.